# Full-Depletion Potential of a GaN Fin Gated on Both Sides: test program

```python
# Result under test: a uniformly doped fin of width w, gated on both sidewalls,
# has in full depletion a centre-to-sidewall potential drop
#     psi_fd = q N w^2 / (8 eps),
# about 1.02 V for w = 200 nm, N = 1e17 cm^-3, relative permittivity 8.9 (GaN).
# Symbols: q elementary charge, N net donor density, eps permittivity,
# a = w/2 half-width, vt = kT/q thermal voltage, n electron density.
# "Bending" is the sidewall potential below the neutral level, in volts;
# "drop" is the potential difference between fin centre and sidewall.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

q, k_B, eps0 = const.e, const.k, const.epsilon_0
hbar, m_e, h_planck = const.hbar, const.m_e, const.h
nm = 1e-9

# Inputs
width = 200 * nm
donors = 1e17 * 1e6
eps_r = 8.9
eps = eps_r * eps0
half = width / 2
T_room, T_hot = 300.0, 425.0
vt_room, vt_hot = k_B * T_room / q, k_B * T_hot / q
# Rough values used only to size neglected effects
eps_r_alt = 9.5
width_wide = 210 * nm
oxide_nm, oxide_eps_r = 15, 9.0
breakdown_field = 3e8          # V/m
mass_ratio = 0.2
donor_depth = 0.020            # eV
gate_length = 800 * nm


def full_depletion(w, n_d, permittivity):
    return q * n_d * w**2 / (8 * permittivity)


psi_fd = full_depletion(width, donors, eps)
field_side = q * donors * half / eps
sheet_charge = q * donors * half
psi_one_sided = q * donors * width**2 / (2 * eps)
assert abs(psi_fd - 1.02) < 0.005


# Finite-volume Poisson solver: layers of thickness step between nodes
def poisson(layer_eps, layer_rho, step, right_gate=True):
    count = len(layer_eps)
    matrix = np.zeros((count + 1, count + 1))
    charge = np.zeros(count + 1)
    for i in range(count):
        c = layer_eps[i] / step
        matrix[i, i] += c
        matrix[i + 1, i + 1] += c
        matrix[i, i + 1] -= c
        matrix[i + 1, i] -= c
        charge[i:i + 2] += layer_rho[i] * step / 2
    last = count if right_gate else count + 1
    potential = np.zeros(count + 1)
    potential[1:last] = np.linalg.solve(matrix[1:last, 1:last],
                                        charge[1:last])
    return potential


gan_eps = np.full(200, eps)
gan_rho = np.full(200, q * donors)
two_sided = poisson(gan_eps, gan_rho, nm)
one_sided = poisson(gan_eps, gan_rho, nm, right_gate=False)
assert np.argmax(two_sided) == 100
assert abs(two_sided[100] / psi_fd - 1) < 1e-8
assert abs(one_sided[-1] / psi_one_sided - 1) < 1e-8
# Sidewall field from a one-sided second-order difference
field_numeric = (4 * two_sided[1] - two_sided[2]) / (2 * nm)
assert abs(field_numeric / field_side - 1) < 1e-8

# Gate insulator on both sidewalls
oxide_eps = oxide_eps_r * eps0
oxide_drop = sheet_charge * oxide_nm * nm / oxide_eps
ox = np.full(oxide_nm, oxide_eps)
no_charge = np.zeros(oxide_nm)
mos = poisson(np.concatenate([ox, gan_eps, ox]),
              np.concatenate([no_charge, gan_rho, no_charge]), nm)
assert abs(mos.max() / (psi_fd + oxide_drop) - 1) < 1e-8


# Nonlinear Poisson-Boltzmann fin, integrated from centre to sidewall
def debye(vt):
    return np.sqrt(eps * vt / (q * donors))


def fin_state(u_centre, vt):
    """Return bending (V), drop (V), mean n/N for centre potential u*vt."""
    length = half / debye(vt)

    def slope(_, y):
        n_rel = np.exp(y[0])
        return [y[1], n_rel - 1, n_rel]

    sol = solve_ivp(slope, (0, length), [u_centre, 0.0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    u_side, _, electrons = sol.y[:, -1]
    return -u_side * vt, (u_centre - u_side) * vt, electrons / length


def at_bending(target, vt):
    """Return centre n/N, drop (V), mean n/N at a given bending."""
    t = brentq(lambda s: fin_state(-np.exp(s), vt)[0] - target, -12, 3)
    u_centre = -np.exp(t)
    _, drop, mean = fin_state(u_centre, vt)
    return np.exp(u_centre), drop, mean


# The drop saturates at psi_fd when the electrons are gone
drop_limit = fin_state(-20.0, vt_room)[1]
assert abs(drop_limit / psi_fd - 1) < 1e-6

# Partly depleted fin
partial = 0.5
w_simple = np.sqrt(2 * eps * partial / (q * donors))
w_thermal = np.sqrt(2 * eps * (partial - vt_room) / (q * donors))
centre_part, drop_part, mean_part = at_bending(partial, vt_room)
w_numeric = half * (1 - mean_part)
assert abs(w_numeric / w_thermal - 1) < 0.01
assert centre_part > 0.7

# Electrons left when the bending just equals psi_fd
centre_room, drop_room, mean_room = at_bending(psi_fd, vt_room)
centre_hot, drop_hot, mean_hot = at_bending(psi_fd, vt_hot)
assert 0.05 < centre_room < centre_hot < 0.5
assert drop_room < psi_fd and drop_hot < psi_fd

# Bending needed to empty the centre, and cost of one more decade
bend_4 = fin_state(np.log(1e-4), vt_room)[0]
bend_5 = fin_state(np.log(1e-5), vt_room)[0]
bend_4_hot = fin_state(np.log(1e-4), vt_hot)[0]
assert abs(bend_4 - psi_fd - vt_room * np.log(1e4)) < 1e-4
assert abs(bend_4_hot - psi_fd - vt_hot * np.log(1e4)) < 1e-4
assert abs(bend_5 - bend_4 - vt_room * np.log(10)) < 1e-4

# Degeneracy: Fermi level from the band integral against Boltzmann
mass = mass_ratio * m_e
n_c = 2 * (2 * np.pi * mass * k_B * T_room / h_planck**2)**1.5
dos = (2 * mass * k_B * T_room)**1.5 / (2 * np.pi**2 * hbar**3)


def band_density(eta):
    # substitution energy = s^2 removes the square-root edge
    value = quad(lambda s: 2 * s * s / (1 + np.exp(s * s - eta)), 0, 8)[0]
    return dos * value


eta_fermi = brentq(lambda e: band_density(e) - donors, -10, 2)
degeneracy_shift = (eta_fermi - np.log(donors / n_c)) * vt_room
assert 0 < degeneracy_shift < 1e-3

# Incomplete ionization, donor spin degeneracy 2
n_half = n_c / 2 * np.exp(-donor_depth / vt_room)
n_neutral = brentq(lambda n: n - donors * n_half / (n + n_half), 0, donors)
ionized_neutral = n_neutral / donors
ionized_depleted = n_half / (1e-4 * donors + n_half)
assert ionized_depleted > 0.999 > ionized_neutral

# Tunnelling from sidewall to centre at the energy of the centre band edge
wkb = 2 * quad(lambda x: np.sqrt(2 * mass * q * psi_fd) * (1 - x / half)
               / hbar, 0, half)[0]
assert wkb > 50

# Decay of the drain potential along a fin with metal sidewalls
decay = width / np.pi
lowest = eigh_tridiagonal(np.full(199, 2.0), np.full(198, -1.0),
                          eigvals_only=True, select="i",
                          select_range=(0, 0))[0]
assert abs(nm / np.sqrt(lowest) / decay - 1) < 1e-4
attenuation = np.exp(-gate_length / 2 / decay)

psi_alt = full_depletion(width, donors, eps_r_alt * eps0)
psi_wide = full_depletion(width_wide, donors, eps)
assert field_side < breakdown_field

MV_cm = 1e8
print(f"Fin width: {width/nm:.0f} nm; half-width: {half/nm:.0f} nm")
print(f"Donor density: {donors/1e6:.1e} cm^-3")
print(f"Relative permittivity: {eps_r}")
print(f"Elementary charge: {q:.4e} C")
print(f"Vacuum permittivity: {eps0:.4e} F/m")
print(f"GaN permittivity: {eps:.4e} F/m")
print(f"Donor charge density: {q*donors:.4e} C/m^3")
print(f"Uncovered charge per side: {sheet_charge*100:.4f} uC/cm^2")
print(f"Sidewall field: {field_side/MV_cm:.4f} MV/cm")
print(f"Full-depletion potential, formula: {psi_fd:.4f} V")
print(f"Same, finite-volume Poisson: {two_sided[100]:.4f} V")
print(f"Same, Poisson-Boltzmann limit: {drop_limit:.4f} V")
print(f"One-sided full depletion: {psi_one_sided:.4f} V")
print(f"Thermal voltage at {T_room:.0f} K: {vt_room*1e3:.2f} mV")
print(f"Debye length at {T_room:.0f} K: {debye(vt_room)/nm:.2f} nm")
print(f"--- Partly depleted fin, bending {partial} V, {T_room:.0f} K")
print(f"Depletion width, simple formula: {w_simple/nm:.1f} nm")
print(f"Neutral core, simple formula: {(width-2*w_simple)/nm:.1f} nm")
print(f"Width with thermal correction: {w_thermal/nm:.1f} nm")
print(f"Width from numerical charge: {w_numeric/nm:.1f} nm")
print(f"Centre density n/N: {centre_part:.3f}")
print("--- Bending equal to the full-depletion potential")
print(f"{T_room:.0f} K: centre n/N {centre_room:.3f}, mean {mean_room:.4f}")
print(f"{T_room:.0f} K: centre-to-sidewall drop {drop_room:.4f} V")
print(f"{T_hot:.0f} K: centre n/N {centre_hot:.3f}, mean {mean_hot:.4f}")
print(f"{T_hot:.0f} K: centre-to-sidewall drop {drop_hot:.4f} V")
print("--- Emptying the centre")
print(f"Bending for n/N = 1e-4, {T_room:.0f} K: {bend_4:.4f} V")
print(f"Bending for n/N = 1e-4, {T_hot:.0f} K: {bend_4_hot:.4f} V")
print(f"Next decade, {T_room:.0f} K: {(bend_5-bend_4)*1e3:.1f} mV")
print("--- Neglected effects (rough inputs)")
print(f"Potential with permittivity {eps_r_alt}: {psi_alt:.4f} V")
print(f"Potential with width {width_wide/nm:.0f} nm: {psi_wide:.4f} V")
print(f"Oxide: {oxide_nm} nm, relative permittivity {oxide_eps_r}")
print(f"Oxide voltage drop: {oxide_drop:.4f} V")
print(f"Gate-to-centre drop with oxide: {mos.max():.4f} V")
print(f"Rough breakdown field: {breakdown_field/MV_cm:.0f} MV/cm")
print(f"Sidewall/breakdown field: {field_side/breakdown_field:.3f}")
print(f"Electron mass ratio: {mass_ratio}")
print(f"Band density of states: {n_c/1e6:.2e} cm^-3")
print(f"Degeneracy shift of Fermi level: {degeneracy_shift*1e3:.2f} mV")
print(f"Donor depth: {donor_depth*1e3:.0f} meV")
print(f"Ionized fraction, neutral GaN: {ionized_neutral:.3f}")
print(f"Ionized fraction at n/N = 1e-4: {ionized_depleted:.5f}")
print(f"Tunnelling exponent (WKB): {wkb:.0f}")
print(f"Drain-potential decay length: {decay/nm:.1f} nm")
print(f"Gate length: {gate_length/nm:.0f} nm")
print(f"Decay factor over half the gate: {attenuation:.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
Fin width: 200 nm; half-width: 100 nm
Donor density: 1.0e+17 cm^-3
Relative permittivity: 8.9
Elementary charge: 1.6022e-19 C
Vacuum permittivity: 8.8542e-12 F/m
GaN permittivity: 7.8802e-11 F/m
Donor charge density: 1.6022e+04 C/m^3
Uncovered charge per side: 0.1602 uC/cm^2
Sidewall field: 0.2033 MV/cm
Full-depletion potential, formula: 1.0166 V
Same, finite-volume Poisson: 1.0166 V
Same, Poisson-Boltzmann limit: 1.0166 V
One-sided full depletion: 4.0663 V
Thermal voltage at 300 K: 25.85 mV
Debye length at 300 K: 11.28 nm
--- Partly depleted fin, bending 0.5 V, 300 K
Depletion width, simple formula: 70.1 nm
Neutral core, simple formula: 59.7 nm
Width with thermal correction: 68.3 nm
Width from numerical charge: 68.3 nm
Centre density n/N: 0.922
--- Bending equal to the full-depletion potential
300 K: centre n/N 0.166, mean 0.0253
300 K: centre-to-sidewall drop 0.9701 V
425 K: centre n/N 0.187, mean 0.0342
425 K: centre-to-sidewall drop 0.9551 V
--- Emptying the centre
Bending for n/N = 1e-4, 300 K: 1.2547 V
Bending for n/N = 1e-4, 425 K: 1.3539 V
Next decade, 300 K: 59.5 mV
--- Neglected effects (rough inputs)
Potential with permittivity 9.5: 0.9524 V
Potential with width 210 nm: 1.1208 V
Oxide: 15 nm, relative permittivity 9.0
Oxide voltage drop: 0.3016 V
Gate-to-centre drop with oxide: 1.3182 V
Rough breakdown field: 3 MV/cm
Sidewall/breakdown field: 0.068
Electron mass ratio: 0.2
Band density of states: 2.24e+18 cm^-3
Degeneracy shift of Fermi level: 0.41 mV
Donor depth: 20 meV
Ionized fraction, neutral GaN: 0.858
Ionized fraction at n/N = 1e-4: 0.99998
Tunnelling exponent (WKB): 231
Drain-potential decay length: 63.7 nm
Gate length: 800 nm
Decay factor over half the gate: 1.87e-03
ALL CHECKS PASSED
```
